## Why isn't the potential of zero charge of Au(111) just its work function minus the absolute hydrogen potential?

I know the work function of Au(111), and I know that a Born–Haber cycle puts the hydrogen electrode on an absolute scale. Can I subtract one from the other to get the potential of zero charge (pzc)? And why doesn't the metal's work function appear in the cycle? A minimal model would help.

## Answer

The subtraction lacks one term: the change of the surface dipoles when gold and solution touch. A model with one electron level, one ion level and one capacitor shows this in closed form.

### Conventions

Energies are per particle, and $e>0$. The inner potential of a phase is $\phi=\psi+\chi$, where $\psi$ is the potential just outside it and $\chi$ is the step across its surface. For a species of charge $ze$,

$$\tilde\mu=\mu+ze(\psi+\chi),\qquad \alpha=\mu+ze\chi=\tilde\mu-ze\psi .$$

Here $\alpha$ is the real potential. For the electron $z=-1$, so $W=-\alpha_e=-\mu_e+e\chi_M$. Raising $\mu_e$ by $e\delta$ and $\chi_M$ by $\delta$ leaves $W$ unchanged.

The absolute potential is the work per charge to take an electron from the metal (M) to rest just outside the *solution* (S):

$$E=-\frac{\tilde\mu_e+e\psi_S}{e}=\frac{W}{e}+\psi_M-\psi_S .$$

### The model

**Gold** is an electron reservoir with $W$ = 5.33 eV, the compiled (111) value (Patra 2017). I take this value to hold at the electrode's temperature.

**The interface** carries free charge $\sigma$ per area on the gold side and $-\sigma$ on the solution side. Contact changes the difference of the dipole steps, $\chi_M-\chi_S$, by $\delta X$, and the charge adds a capacitor voltage:

$$\phi_M-\phi_S=\chi_M-\chi_S+\delta X+\frac{\sigma}{C}
\quad\Rightarrow\quad \psi_M-\psi_S=\delta X+\frac{\sigma}{C}.$$

I assume $\delta X$ = −0.5 V and a constant $C$ = 0.2 F/m².

**The hydrogen electrode** is a model couple, $\tfrac12\mathrm{H_2}\rightleftharpoons\mathrm{H^+}+e^-$, at fixed gas pressure and ion activity. Its assumed free energies per proton are:

- atomisation, $\Delta G_{at}$ = 2.1 eV
- ionisation, $\Delta G_{ion}$ = 13.6 eV, with the freed electron at rest and given no free energy of its own
- real potential of the proton in solution, $\alpha_{\mathrm{H^+}}$ = −11.3 eV, counted from the gaseous ion just outside the solution

Call their sum $U$. It is the cost of turning half a hydrogen molecule into a dissolved proton and an electron at rest outside the solution.

### Solving it

Let the reaction put $n$ electrons per area on initially uncharged gold, so $\sigma=-en$. The next electron costs $U$ and gives back $eE(n)$, with

$$E(n)=E_{pzc}-\frac{en}{C},\qquad E_{pzc}=\frac{W}{e}+\delta X .$$

Integrating from zero charge gives the free energy per area:

$$G(n)=n\,(U-eE_{pzc})+\frac{e^2n^2}{2C}.$$

Since $G''=e^2/C>0$, the stationary point is the minimum:

$$n^*=\frac{C}{e}\left(E_{pzc}-\frac{U}{e}\right),\qquad E(n^*)=\frac{U}{e}.$$

So $W$, $\delta X$ and $C$ determine how much charge flows, but they cancel from the equilibrium potential. That is why the cycle needs no work function.

| State of the gold | $\sigma$ (C/m²) | $\psi_M-\psi_S$ (V) | $E$ (V) | $E-U/e$ (V) |
|---|---|---|---|---|
| uncharged (pzc) | 0 | −0.5 | 4.83 | 0.430 |
| in equilibrium with the couple | −0.0860 | −0.930 | 4.40 | 0 |

The equilibrated gold is negative because its pzc lies above the potential of the couple.

### Comparison with the general statement

Now drop the capacitor and take any electrode $\mathrm{M}\rightleftharpoons\mathrm{M}^{z+}+ze^-$. Equilibrium requires

$$\mu_{\mathrm M}=\alpha_{ion}+ze\psi_S+z\tilde\mu_e .$$

Count energies from the gaseous ion and electrons at rest, so that $\mu_{\mathrm M}=-(\Delta G_{at}+\Delta G_{ion})$. Solving for $\tilde\mu_e$ and inserting it in the definition of $E$ gives

$$E_{abs}=\frac{\Delta G_{at}+\Delta G_{ion}+\alpha_{ion}}{ze}.$$

With molar free energies the denominator is $zF$. For $z=1$ this is the model's $U/e$, here 4.40 V. That number belongs to the assumed free energies.

### Back to your subtraction

On the scale of the hydrogen electrode,

$$E_{pzc}-E_{abs}(\mathrm{H^+/H_2})=\frac{W}{e}+\delta X-\frac{U}{e}.$$

Your subtraction gives 0.930 V, while the model gives 0.430 V. The difference is $\delta X$. Zero free charge at the interface therefore does not mean equal outer potentials: at the pzc, $\psi_M-\psi_S=\delta X$. Your formula holds when $\delta X=0$.